# Si–H Dissociation in Silane: Hartree-Fock against Coupled Cluster

**Setting.** A silicon dangling bond at a gate-stack interface is passivated when hydrogen binds to it. Take silane as a molecular proxy for the passivated site and the silyl radical for the open one:

$$
\mathrm{SiH_4}\rightarrow\mathrm{SiH_3}+\mathrm{H}.
$$

Define the electronic dissociation energy, without zero-point motion, by

$$
D=E(\mathrm{SiH_3})+E(\mathrm H)-E(\mathrm{SiH_4}),
$$

so that a bound molecule has $D>0$. Hartree-Fock (HF) is restricted for SiH$_4$ and unrestricted for the two radicals, each computed separately. Coupled cluster with singles and doubles (CCSD), and with perturbative triples (CCSD(T)), starts from the same HF orbitals. The silicon 1s, 2s and 2p orbitals are not correlated. Unless stated otherwise, the basis is cc-pVDZ. Geometries are HF/6-31G* minima, held fixed when methods are compared: Si–H is 1.475 angstrom in SiH$_4$ and 1.476 angstrom in SiH$_3$, whose H–Si–H angle is 110.9 degrees.

| Energy (eV) | SiH$_4$ | SiH$_3$ | H |
|---|---:|---:|---:|
| HF total | −7925.118 | −7908.307 | −13.586 |
| CCSD correlation | −4.008 | −3.291 | 0 |
| Triples | −0.066 | −0.059 | 0 |

The algebra uses atomic units and real orbitals. Indices $i,j$ denote occupied valence spin orbitals, $a,b$ empty ones.

### (a) Relate the two dissociation energies, and evaluate them. Is the sign of their difference guaranteed?

**Answer.** Write $E_{\rm CC}=E_{\rm HF}+E_c$ for each species. Then

$$
\begin{aligned}
D_{\rm CC}-D_{\rm HF}
&=E_c(\mathrm{SiH_3})+E_c(\mathrm H)-E_c(\mathrm{SiH_4})\\
&=|E_c(\mathrm{SiH_4})|-|E_c(\mathrm{SiH_3})|.
\end{aligned}
$$

The second line uses $E_c(\mathrm H)=0$, since one electron has no partner, and the negative signs of the other two correlation energies. Those signs alone do not fix the sign of their difference; the numbers must decide:

$$
\begin{aligned}
D_{\rm HF}&=-7908.307-13.586+7925.118=3.225\ \text{eV},\\
D_{\rm CCSD}-D_{\rm HF}&\simeq4.008-3.291\simeq0.718\ \text{eV},\\
D_{\rm CCSD(T)}&\simeq3.225+0.718+(0.066-0.059)=3.950\ \text{eV}.
\end{aligned}
$$

The last digit of the second line comes from the unrounded energies. In molar units the HF and CCSD(T) values are 311 and 381 kJ/mol. HF underbinds by 0.725 eV relative to CCSD(T) in this basis. CCSD(T) is a reference level, not the exact answer.

Adding separate fragment energies requires size consistency. For SiH$_3$ and H placed 20 angstrom apart with parallel spins, the CCSD/6-31G energy equals the sum of the fragment energies to the printed $10^{-6}$ eV.

### (b) Show that the CCSD correlation energy is a sum over electron pairs. What changes when the occupied orbitals are localized?

**Answer.** Let $|\Psi\rangle=e^{T_1+T_2}|0\rangle$, where $|0\rangle$ is the HF determinant. Projecting the Schrödinger equation on $\langle0|$ gives $E=\langle0|He^{T_1+T_2}|0\rangle$. Since $H$ contains at most two-electron operators, only the singly and doubly excited parts of $e^{T_1+T_2}|0\rangle$ contribute beyond $E_{\rm HF}$. These parts are $T_1|0\rangle$ and $(T_2+\tfrac12T_1^2)|0\rangle$, so

$$
E_c=\sum_{ia}f_{ia}t_i^a+
\sum_{i<j}\sum_{a<b}\big[(ia|jb)-(ib|ja)\big]\tau_{ij}^{ab},
$$

$$
\tau_{ij}^{ab}=t_{ij}^{ab}+t_i^at_j^b-t_i^bt_j^a .
$$

Here $f$ is the Fock matrix and $(ia|jb)$ is the Coulomb integral between the products $ia$ and $jb$. Brillouin's condition, $f_{ia}=0$ for converged restricted or unrestricted HF, removes the first sum. Singles survive through their products in $\tau$.

The summand is symmetric under $a\leftrightarrow b$, because both factors change sign. Hence $\sum_{a<b}=\tfrac12\sum_{ab}$. Renaming $a\leftrightarrow b$ in the exchange term and using $\tau_{ij}^{ba}=-\tau_{ij}^{ab}$ turns it into a second copy of the Coulomb term. The factor one half cancels:

$$
E_c=\sum_{i<j}e_{ij},\qquad
e_{ij}=\sum_{ab}(ia|jb)\,\tau_{ij}^{ab}.
$$

For opposite spins, the integral requires $a$ to have the spin of $i$ and $b$ that of $j$. The product $t_i^bt_j^a$ then vanishes.

Now rotate the occupied orbitals of each spin by an orthogonal matrix, $\phi'_k=\sum_i\phi_iU_{ik}$. Integral and amplitude rotate alike. Since $e_{ii}=0$, the total is $\tfrac12\sum_{ij}e_{ij}$, and

$$
\sum_{kl}U_{ik}U_{jl}U_{i'k}U_{j'l}=\delta_{ii'}\delta_{jj'}
$$

restores the original sum. The total is invariant, but individual pair energies are not. Here the bond orbitals are made by projecting the hydrogen 1s functions onto the occupied valence space and orthonormalizing them symmetrically. In SiH$_3$, the remaining occupied orbital holds the dangling electron. Another localization could redistribute the shares found next.

### (c) Count the pairs lost on dissociation, and identify the source of the CCSD gap.

**Answer.** SiH$_4$ has eight valence electrons and SiH$_3$ has seven:

$$
\binom82-\binom72=28-21=7 .
$$

One lost pair lies inside the broken bond. The other six join the departing electron to the six electrons of the surviving bonds. Counting does not give energies, because the pairs that remain also change. Grouping the pair energies gives

$$
\begin{aligned}
D_{\rm CCSD}-D_{\rm HF}
={}&\varepsilon_{\rm bond}
+\big(C_{\rm bond}-C_{\rm odd}\big)\\
&+\big(S_{\mathrm{SiH_4}}-S_{\mathrm{SiH_3}}\big).
\end{aligned}
$$

All symbols on the right are magnitudes. The first is the pair energy inside the broken bond. $C_{\rm bond}$ and $C_{\rm odd}$ couple the other three bonds to the broken bond and to the dangling electron, respectively. $S$ is the correlation within and among those three bonds. Numerically,

$$
\begin{aligned}
\varepsilon_{\rm bond}&=0.782\ \text{eV},\\
C_{\rm bond}-C_{\rm odd}&=0.439-0.524\simeq-0.084\ \text{eV},\\
S_{\mathrm{SiH_4}}-S_{\mathrm{SiH_3}}&=2.787-2.767=0.020\ \text{eV}.
\end{aligned}
$$

Their sum is 0.718 eV. The split between the last two lines depends on how the dangling orbital is chosen: taking the canonical singly occupied orbital instead gives $-0.195$ and $+0.131$ eV, with the same sum and the same $\varepsilon_{\rm bond}$. The lost bond pair supplies slightly more than the whole gap, and the other changes partly cancel it. The sizes depend on the basis, but the proportion hardly does: at the MP2 level $\varepsilon_{\rm bond}$ grows from 0.61 eV in cc-pVDZ to 0.75 eV in cc-pVTZ, while its ratio to the MP2 gap stays at 1.02 to 1.03. HF omits this correlation in the molecule, while the separated hydrogen atom and dangling electron have no such pair to omit. HF therefore places the molecule too high relative to its fragments.

The negative coupling term is unexpected from counting: six inter-bond pairs disappear, yet the coupling grows. One might suspect the empty opposite-spin partner of the dangling orbital, which offers a low-lying place for excitations, but excitations into it carry only about 0.06 eV of $C_{\rm odd}$. The budget does not identify the cause.

### (d) Correlate one Si–H pair alone. Why is CCSD complete for this problem, and what does the result show?

**Answer.** Freeze all other electrons in their HF orbitals. Let $p,q,r,s$ run over the bond orbital and all empty orbitals, and let $h$ include the field of the frozen electrons. In the product basis $|pq\rangle$,

$$
H_{pq,rs}=h_{pr}\delta_{qs}+\delta_{pr}h_{qs}+(pr|qs).
$$

With two electrons there are no excitations beyond doubles. For a state with nonzero HF weight, scaled so that this weight is one, the singles coefficients are $t_i^a$ and the doubles coefficients are $\tau_{ij}^{ab}$. Any such state can be represented by choosing $t_i^a$ first and then $t_{ij}^{ab}$. The CCSD equations are then the full Schrödinger equation in this orbital space. Complete diagonalization and CCSD agree here within 0.0001 eV, both giving a pair energy of −0.801 eV.

In the corresponding silyl problem the dangling electron is alone in a frozen field. It can make single excitations only, and their coupling to the HF state is $f_{ia}=0$. The HF state is already an eigenstate, so there is no correlation energy to subtract. Thus

$$
D_{\text{one pair}}=3.225+0.801=4.026\ \text{eV}.
$$

This one pair is enough to remove the HF underbinding relative to CCSD. It overshoots the full CCSD value of 3.943 eV by 0.083 eV, because the response of all other pairs has been left out. The pair energy is not converged in the basis: in cc-pVTZ it is −0.936 eV, again larger than the gap of about 0.85 eV estimated for that basis in (f).

### (e) Would following restricted HF along a stretched Si–H bond give the same conclusion?

**Answer.** No. At large separation, neglect the overlap between the silyl orbital $s$ and the hydrogen orbital $h$. Write the doubly occupied bond orbital as $\phi=cs+dh$, with $c^2+d^2=1$. Its spatial pair function is

$$
\phi(1)\phi(2)=c^2ss+d^2hh+cd(sh+hs),
$$

where the first letter in each product refers to electron 1. The ionic terms $ss$ and $hh$ have total weight

$$
c^4+d^4=(c^2+d^2)^2-2c^2d^2=1-2c^2d^2\ge\tfrac12,
$$

because $c^2d^2\le\tfrac14$. Within this two-orbital model, at least half of the weight is ionic, although the proper fragments are neutral.

In 6-31G, with the SiH$_3$ part held fixed, restricted HF rises by 6.535 eV when Si–H reaches 4 angstrom, and it is still climbing there (8.5 eV at 8 angstrom). Separate HF fragments at the same fixed silyl geometry give 2.971 eV. The restricted path would suggest overbinding. The underbinding found above therefore refers to separate, open-shell fragments.

The open-shell convention has a smaller effect too. Restricted open-shell HF raises SiH$_3$ by 0.039 eV, which would reduce the gap to 0.686 eV if the CCSD(T) energy were held fixed. The unrestricted radical has $\langle S^2\rangle=0.7543\,\hbar^2$, close to the doublet value 0.75.

### (f) Estimate the effects left out, and relate the result to a passivated interface.

**Answer.** Consider the basis first. The MP2-minus-HF gap grows from 0.599 eV in cc-pVDZ to 0.647 eV in def2-TZVP. Adding this change to the CCSD(T) gap gives an estimated gap of $0.725+0.048=0.773$ eV. With $D_{\rm HF}=3.298$ eV in the larger basis,

$$
D_{\rm CCSD(T)}^{\rm est}=3.298+0.773=4.071\ \text{eV}.
$$

Harmonic zero-point motion lowers this to 3.78 eV. Heating the gas-phase species from 0 to 700 K adds 0.12 eV to the reaction enthalpy. A uniform MP2 stretch of the HF geometries changes $D$ by about 0.001 eV. These values are not converged in the basis. In cc-pVTZ the MP2 gap is 0.727 eV and $D_{\rm HF}=3.276$ eV, so the same additive estimate gives a gap of 0.85 eV and $D=4.13$ eV; an inverse-cube extrapolation of the gap from cc-pVDZ and cc-pVTZ suggests about 4.18 eV. The HF part is not converged either: one added tight d function on silicon raises $D_{\rm HF}$ by 0.05 eV in cc-pVDZ and by 0.02 eV in cc-pVTZ, with almost no change in the MP2 gap, so both estimates rise by about 0.02 eV. Unscaled HF frequencies also overstate the zero-point lowering by 0.02 to 0.03 eV. Both corrections move 3.78 eV toward the measured 0 K bond energy of silane, roughly 3.9 eV. Core correlation and relativity are not estimated.

A typical interface dangling bond sits on silicon with three silicon neighbours, not three hydrogens. Replacing those hydrogens by silyl groups, with a rough Si–Si length of 2.35 angstrom, lowers the MP2/6-31G energy for removing hydrogen without relaxation from 3.322 to 3.150 eV. HF gives 2.747 eV for the same cluster, so it still underbinds relative to MP2. This small basis is suitable for a rough shift, not for an accurate gap. If the shift of −0.17 eV is additive, the zero-point-corrected energy becomes about 3.6 eV, or about 3.7 eV with the larger-basis estimates above.

Hydrogen passivation anneals are often run near 700 K, a rough value. If hydrogen left directly into vacuum with barrier $D$, and the prefactor were unchanged, the cc-pVDZ error of HF would multiply the emission rate by

$$
\exp\!\left(\frac{0.725}{0.0603}\right)\simeq1.7\times10^5 .
$$

With the cc-pVTZ gap estimate of 0.85 eV the factor would be about $10^6$, so the factor is known only to lie near $10^5$ to $10^6$. The measured activation energy for thermal loss of hydrogen from Si/SiO$_2$ dangling bonds is reported at roughly 2.6 to 2.8 eV, well below the 3.6 eV estimate. The real hydrogen need not emerge as a free atom in vacuum: it can enter or react in the oxide, while strain and trapped charge can alter the barrier. These effects are not sized here. The lower HF energy lies nearer to the measured barrier, but that does not validate HF, because the two numbers describe different processes.

The numerical output below lists the values of the main calculation; the cc-pVTZ, tight-d, canonical-orbital, empty-partner and 8 angstrom figures are not included in it.

## Values computed for the example and the checks

```
Si-H length in SiH4: 1.4750 angstrom
Si-H length in SiH3: 1.4756 angstrom
H-Si-H angle in SiH3: 110.90 degree
Main level: cc-pvdz, valence correlation
HF total energy SiH4: -7925.118 eV
HF total energy SiH3: -7908.307 eV
HF total energy H: -13.586 eV
CCSD correlation energy SiH4: -4.008 eV
CCSD correlation energy SiH3: -3.291 eV
triples energy SiH4: -0.066 eV
triples energy SiH3: -0.059 eV
spin square of SiH3: 0.7543 hbar^2
D HF: 3.225 eV
D CCSD: 3.943 eV
D CCSD(T): 3.950 eV
gap CCSD(T) minus HF: 0.725 eV
Pair budget of the CCSD gap, magnitudes of binding
lost pair inside broken bond: 0.782 eV
broken bond coupling to other bonds: 0.439 eV
dangling electron coupling to bonds: 0.524 eV
net coupling contribution: -0.084 eV
three surviving bonds in SiH4: 2.787 eV
three bonds in SiH3: 2.767 eV
net surviving-bond contribution: 0.020 eV
CCSD gap: 0.718 eV
triples contribution to gap: 0.007 eV
bond pair correlated alone, energy: -0.801 eV
D HF plus this one pair: 4.026 eV
size-consistency error at 20 angstrom: 0.000000 eV
restricted HF rise at 4 angstrom, 6-31g: 6.535 eV
HF separate-fragment vertical D, 6-31g: 2.971 eV
Neglected effects
gap MP2 minus HF, cc-pvdz: 0.599 eV
gap MP2 minus HF, def2-tzvp: 0.647 eV
D HF, def2-tzvp: 3.298 eV
estimated CCSD(T) gap, def2-tzvp: 0.773 eV
estimated D CCSD(T), def2-tzvp: 4.071 eV
ROHF minus UHF energy of SiH3, cc-pvdz: 0.039 eV
zero-point change of D: -0.290 eV
estimated D CCSD(T) with zero-point change: 3.781 eV
temperature: 700 K
thermal enthalpy change from 0 K: 0.119 eV
MP2 geometry change of D: 0.0009 eV
vertical D MP2 silane, 6-31g: 3.322 eV
vertical D HF with three Si back bonds, 6-31g: 2.747 eV
vertical D MP2 with three Si back bonds, 6-31g: 3.150 eV
MP2 back-bond shift: -0.172 eV
kT: 0.0603 eV
rate factor exp(gap/kT), CCSD(T) cc-pvdz gap: 1.67e+05
D HF cc-pvdz converted: 311.1 kJ/mol
D CCSD(T) cc-pvdz converted: 381.1 kJ/mol
```
